# Image-force ideality factor from a one-level Schottky model

Image-force lowering gives the Schottky contact modelled here an ideality factor above 1 and a reverse current that does not saturate. One energy level between two electron reservoirs shows both effects in closed form.

## Premises and signs

The model contact is aluminium on uniformly doped n-GaAs with $N$ = 10¹⁷ cm$^{-3}$ at 300 K. The metal is treated as a perfect conductor. The static relative permittivity of GaAs is 12.87 (compiled value, Rakita 2019), and the model uses $\varepsilon$ = 12.87 $\varepsilon_0$ for both the space charge and the image force. The built-in band bending is an assumed parameter, $V_{bi}$ = 0.75 V.

- $q>0$ is the elementary charge, and $V_T=kT/q$ = 25.9 mV.
- $V>0$ is forward bias. It raises the semiconductor Fermi level by $qV$ above that of the metal.
- $J>0$ means net electron flow from semiconductor to metal.
- Barrier heights $\phi$ are in volts, measured from the metal Fermi level. The barrier without image force, $\phi_{b0}$, does not depend on bias.

## Step 1: the field at the metal

Let $y$ be the local band bending in volts, with $y=0$ in the bulk. Electrons in equilibrium with the bulk give the charge density $qN(1-e^{-y/V_T})$. Integrating Poisson's equation once, up to $y=V_{bi}-V$, gives

$$F^2=\frac{2qN}{\varepsilon}\left[V_{bi}-V-V_T\left(1-e^{-(V_{bi}-V)/V_T}\right)\right].$$

For $V_{bi}-V\gg V_T$ the exponential is dropped:

$$F=\sqrt{\frac{2qN\psi}{\varepsilon}},\qquad \psi=V_{bi}-V-\frac{kT}{q}.$$

At zero bias, $F$ = 1.43 × 10⁵ V/cm.

## Step 2: the barrier top

An electron at distance $x$ from the metal is attracted by its image with force $q^2/(16\pi\varepsilon x^2)$. With the field taken as uniform near the metal, its potential energy is

$$U(x)=q\phi_{b0}-qFx-\frac{q^2}{16\pi\varepsilon x}.$$

Setting $U'(x)=0$ gives the position of the maximum, $x_m=\sqrt{q/(16\pi\varepsilon F)}$. The two lowering terms are equal there, so the top lies below $\phi_{b0}$ by

$$\Delta\phi=2Fx_m=\sqrt{\frac{qF}{4\pi\varepsilon}}=\left[\frac{q^3N\psi}{8\pi^2\varepsilon^3}\right]^{1/4}.$$

At zero bias, $x_m$ = 1.40 nm and $\Delta\phi$ = 40.0 mV. The depletion width $\varepsilon F/(qN)$ is 101 nm. If the field is instead allowed to fall linearly to zero over this width, the computed lowering decreases by 0.35 percent.

## Step 3: one level, two reservoirs

Let a single level sit at the barrier top, $\phi_e(V)=\phi_{b0}-\Delta\phi(V)$. Each reservoir feeds it with the same attempt rate per area $\nu$, independent of bias, times a Boltzmann factor:

$$J_{s\to m}=q\nu\,e^{-(\phi_e-V)/V_T},\qquad J_{m\to s}=q\nu\,e^{-\phi_e/V_T}.$$

Their ratio is $e^{V/V_T}$ for any barrier height. This is the detailed-balance condition, and it makes the net current vanish at $V=0$. With $J_0=q\nu e^{-\phi_e(0)/V_T}$, the difference of the fluxes is

$$J=J_0\exp\left[\frac{\Delta\phi(V)-\Delta\phi(0)}{V_T}\right]\left(e^{V/V_T}-1\right).$$

This is the closed solution of the model. A change of the barrier multiplies both fluxes by the same factor.

## Step 4: the ideality factor

Divide $J$ by $1-e^{-V/V_T}$ and take the logarithm:

$$\ln\frac{J}{1-e^{-V/V_T}}=\text{const}+\frac{V+\Delta\phi(V)}{V_T}.$$

Define $1/n$ as $V_T$ times the slope of this quantity with respect to $V$. Since $\Delta\phi\propto\psi^{1/4}$ and $d\psi/dV=-1$,

$$\frac1n=1-\frac{d\phi_e}{dV}=1-\frac{\Delta\phi}{4\left(V_{bi}-V-kT/q\right)}.$$

At zero bias $n$ = 1.014. The difference $1-1/n$ varies as $\psi^{-3/4}$, so $n$ rises with forward bias and approaches 1 with growing reverse bias.

## Step 5: the soft reverse current

For reverse bias $V_R=-V\gg V_T$, the last bracket of the closed solution tends to $-1$, and

$$\ln\frac{\lvert J\rvert}{J_0}=\frac{\Delta\phi(0)}{V_T}\left[\left(\frac{\psi}{\psi_0}\right)^{1/4}-1\right],$$

where $\psi_0$ is $\psi$ at zero bias. The logarithm of the reverse current is linear in the fourth root of the band bending. Here the coefficient $\Delta\phi(0)/V_T$ is 1.55.

## Comparison with the general statement

**Many levels.** Thermionic emission from a parabolic band, with unit transmission above the barrier top and none below, replaces the single level by all normal energies $E\ge q\phi_e$. Their weight $K$ per unit energy depends on neither $E$ nor $V$:

$$K\int_{q\phi_e}^{\infty}\left[e^{-(E-qV)/kT}-e^{-E/kT}\right]dE=K\,kT\,e^{-q\phi_e/kT}\left(e^{qV/kT}-1\right).$$

The prefactor changes, but the bias dependence is that of the one-level model. The formula for $n$ therefore carries over.

**Constant $n$.** Replace the barrier by its tangent at zero bias, $\phi_e(V)\approx\phi_e(0)+(1-1/n)V$, with $n$ taken at $V=0$. The closed solution becomes

$$J=J_0\,e^{qV/nkT}\left(1-e^{-qV/kT}\right).$$

Detailed balance supplies the bracket, and the linear barrier supplies the exponential with constant $n$. The table compares this law with the closed solution.

| $V$ (V) | $\psi$ (V) | $\Delta\phi$ (mV) | local $n$ | $\lvert J\rvert/J_0$, closed solution | $\lvert J\rvert/J_0$, constant $n$ |
|---|---|---|---|---|---|
| 0.3 | 0.424 | 35.0 | 1.021 | 9.03 × 10⁴ | 9.34 × 10⁴ |
| 0 | 0.724 | 40.0 | 1.014 | 0 | 0 |
| −1 | 1.72 | 49.6 | 1.007 | 1.45 | 1.71 |
| −5 | 5.72 | 67.0 | 1.003 | 2.85 | 14.4 |

The constant-$n$ law gives the larger current magnitude in every row with current. The reason is curvature: $\Delta\phi(V)$ is concave, so its tangent lies above it on both sides of zero bias. At $V$ = −5 V the constant-$n$ current is 5.06 times the closed solution. For a wide reverse sweep in this model, use the fourth-root law.

## Reading the doping back

Take two reverse biases, both much larger than $V_T$, with band bendings $\psi_a<\psi_b$ and current ratio $r=\lvert J_b\rvert/\lvert J_a\rvert$. Solving the fourth-root law for the doping gives

$$N=\frac{8\pi^2\varepsilon^3}{q^3\psi_a}\left[\frac{V_T\ln r}{(\psi_b/\psi_a)^{1/4}-1}\right]^4.$$

Suppose a made-up reading gives $r$ = 2.1 between 1 V and 5 V reverse bias, with $V_{bi}$ unchanged. The model then returns $N$ = 1.49 × 10¹⁷ cm$^{-3}$. Because $N\propto(\ln r)^4$, a small relative error in $\ln r$ appears four times as large in $N$.